Dear Marta,

Four intensity readings and one density yield the multipole order, the range and the spectral overlap of cross relaxation in a model Nd-doped YAG crystal. The data are made for this exercise and rounded as data are. Each intensity is divided by its value at $t=0$, just after a short, weak pulse.

| Time (µs) | Dilute crystal, $D$ | Doped crystal, $I$ |
|---|---|---|
| $t_1$ = 40 | 0.847 | 0.556 |
| $t_2$ = 360 | 0.223 | 0.0620 |

The doped crystal has $N$ = 1.4 × 10²⁰ cm⁻³. Relative standard errors are $\varepsilon$ = 1 % for each intensity and $\nu$ = 3 % for $N$, all independent. Times and normalisation carry no error, and errors propagate to first order.

**Decay law.** An excited ion decays at rate $1/\tau$ and transfers energy to each unexcited ion at distance $R$ at rate $W=(R_0/R)^s/\tau$. Let these acceptors be static and randomly placed in a continuum, without donor migration or back transfer. Averaging over their positions gives

$$I=\exp\Big[-\frac t\tau-N\int_0^\infty(1-e^{-Wt})4\pi R^2dR\Big]=\exp\Big[-\frac t\tau-\Gamma\Big(1-\frac3s\Big)\frac N{N_0}\Big(\frac t\tau\Big)^{3/s}\Big],$$

with $N_0=3/(4\pi R_0^3)$. For the dilute crystal I omit transfer, so $D=e^{-t/\tau}$ with the same $\tau$.

**Multipole order.** The quantity $y=\ln(D/I)$ is proportional to $t^{3/s}$ and has standard error $\sqrt2\,\varepsilon$. Hence

$$\frac3s=\frac{\ln(y_2/y_1)}{\ln(t_2/t_1)},\qquad \sigma_{3/s}=\frac{\sqrt2\,\varepsilon}{\ln(t_2/t_1)}\sqrt{\frac1{y_1^2}+\frac1{y_2^2}}.$$

Your readings give 0.506 ± 0.016. Among the candidates $s=6,8,10$, the first lies within one standard error and the others more than five away. I therefore set $s=6$, dipole–dipole transfer.

**Strength and range.** Write $W=C/R^6$, so $C=R_0^6/\tau$. Then $y=k\sqrt t$, and least squares with equal errors gives

$$k=\frac{y_1\sqrt{t_1}+y_2\sqrt{t_2}}{t_1+t_2},\qquad C=\Big(\frac{3k}{4\pi^{3/2}N}\Big)^2,$$

$$\frac{\sigma_C}{C}=2\sqrt{\nu^2+\frac{2\varepsilon^2}{(t_1+t_2)k^2}}.$$

Thus $C$ = 4.20 × 10⁻³⁹ cm⁶/s, with a relative error of 6.4 %.

The later dilute reading gives $\tau=-t_2/\ln D_2$ = 240 µs, and $R_0=(C\tau)^{1/6}$. Since $D_2$ enters both $k$ and $\tau$, its two contributions add before squaring. With $a_i=\sqrt{t_i}/[(t_1+t_2)k]$,

$$\frac{\sigma_{R_0}}{R_0}=\frac13\sqrt{\nu^2+\varepsilon^2\Big[2a_1^2+a_2^2+\Big(a_2+\frac{\tau}{2t_2}\Big)^2\Big]}.$$

The result is $R_0$ = 1.00 ± 0.011 nm. The density supplies more than half of this variance. Put back into the decay law, $\tau$ and $R_0$ reproduce both doped readings within their standard errors.

**Spectral overlap.** For weak coupling, the golden rule with dipole moments $\mu_D,\mu_A$ and line shapes $g_D,g_A$ normalised in angular frequency $\omega$ reads

$$W=\frac{2\pi}{\hbar^2}\frac{\kappa^2\mu_D^2\mu_A^2}{(4\pi\epsilon_0n^2)^2R^6}\int g_Dg_A\,d\omega.$$

Without local-field factors, each orientation-averaged cross-section, $\sigma_e$ for donor emission and $\sigma_a$ for acceptor absorption, is $\pi\omega\mu^2g/(3n\epsilon_0\hbar c)$. I replace the orientation factor $\kappa^2$ by its isotropic average, $2/3$. With vacuum wavelength $\lambda$ and $d\omega/\omega^2\to d\lambda/(2\pi c)$,

$$C=\frac{3c}{8\pi^4n^2}\int\sigma_e\sigma_a\,d\lambda.$$

For an assumed refractive index $n$ = 1.8, taken as free of error, the overlap integral is 1.18 × 10⁻⁴⁶ cm⁵. It inherits the relative error of $C$, 6.4 %.